**Boron local mode against free-hole absorption in silicon**

The program compares the line absorption $\alpha_L$ of ¹¹B with the hole absorption $\alpha_h$, and computes the transmitted signal $S=(1-R)^2e^{-\alpha_bd}(1-e^{-\alpha_Ld})$. Here $R$ is the surface reflectance, $d$ the thickness, and $\alpha_b$ the sum of hole and lattice absorption. It asserts that both absorption formulas agree with the work found by integrating the equations of motion, and that their ratio agrees within 6% with the full complex index at three dopings. It also asserts the optimum thickness by numerical search, and compares the compensated signal and the compensation limit with a coherent slab calculation averaged over fringes. Further assertions cover the hydrogen oscillator-strength sum and the heavy-to-light-hole transition strength. For $10^{19}$ cm⁻³ boron in a 200 µm slab, the output shows a transmission of $1.6\times10^{-30}$ without compensation and 0.21 with 99% compensation. For a detection threshold of $10^{-3}$, the Drude estimate requires at least 93% compensation; transitions between valence bands, estimated here with a four-band model that leaves out the split-off band, raise this to about 96%.

## Check in Python

```python
# RESULT UNDER TEST: uncompensated holes in boron-doped silicon absorb far more
# than the 11B local mode, so a normal slab transmits too little light to show it.
#   alpha_h = p e^2 tau / [n eps0 c m (1 + w^2 tau^2)]      free holes
#   alpha_L = N11 e^2 / (n eps0 c M Gamma)                   local mode, line centre
#   signal  = (1-R)^2 exp(-alpha_b d) [1 - exp(-alpha_L d)]  lost intensity / incident
# p: hole density, m: hole mass, tau: scattering time, N11: 11B density,
# M: 11B mass, Gamma: full linewidth (rad/s), n: index, R: surface reflectance,
# alpha_b: hole plus lattice absorption, d: thickness. SI units inside.
import numpy as np
from scipy import constants as C
from scipy.integrate import solve_ivp, quad
from scipy.optimize import minimize_scalar, brentq

e, me, hbar, c, eps0 = C.e, C.m_e, C.hbar, C.c, C.epsilon_0
a0 = C.physical_constants["Bohr radius"][0]

# Rough typical inputs for heavily boron-doped silicon at room temperature
boron = 1e25
share11 = 0.80
wavenumber = 620.0
width = 5.0
index = 3.42
mass_ratio = 0.35
mobility = 70e-4
lattice = 800.0
thickness = 200e-6
threshold = 1e-3
temperature = 300.0
binding = 0.045 * e

w = 2 * np.pi * c * wavenumber * 100
gamma = 2 * np.pi * c * width * 100
m = mass_ratio * me
M = 11.009 * C.atomic_mass
tau = mobility * m / e
R = ((index - 1) / (index + 1))**2
surface = (1 - R)**2


def alpha_holes(p):
    return p * e**2 * tau / (index * eps0 * c * m * (1 + (w * tau)**2))


def alpha_line(n11):
    return n11 * e**2 / (index * eps0 * c * M * gamma)


def signal(background, line, d):
    return surface * np.exp(-background * d) * (1 - np.exp(-line * d))


# Absorption from the work done on a driven particle, by time integration.
# Time is in units of 1/w; damping and spring are scaled accordingly.
def alpha_from_motion(density, mass, damping, spring):
    def motion(s, y):
        return [y[1], np.cos(s) - damping * y[1] - spring * y[0],
                np.cos(s) * y[1]]
    end, span = 2 * np.pi * 600, 2 * np.pi * 10
    sol = solve_ivp(motion, (0, end), [0, 0, 0], method="DOP853",
                    rtol=1e-8, atol=1e-8, t_eval=[end - span, end])
    assert sol.success
    mean_work = (sol.y[2, 1] - sol.y[2, 0]) / span
    return 2 * density * e**2 * mean_work / (mass * w * index * eps0 * c)


n11 = share11 * boron
ah, al = alpha_holes(boron), alpha_line(n11)
ah_motion = alpha_from_motion(boron, m, 1 / (w * tau), 0.0)
al_motion = alpha_from_motion(n11, M, gamma / w, 1.0)
assert abs(ah_motion / ah - 1) < 1e-4
assert abs(al_motion / al - 1) < 1e-4


# Full complex refractive index at line centre
def complex_index(p, n_line, lattice_alpha):
    eps = index**2 - p * e**2 / (eps0 * m * (w**2 + 1j * w / tau))
    eps += 1j * n_line * e**2 / (eps0 * M * w * gamma)
    eps += 1j * index * lattice_alpha * c / w
    return np.sqrt(eps)


def alpha_full(p, n_line):
    return 2 * w * complex_index(p, n_line, 0.0).imag / c


ratio = share11 * (m / M) * (1 + (w * tau)**2) / (gamma * tau)
full_ratios = []
for density in (1e24, 3e24, 1e25):
    bare = alpha_full(density, 0.0)
    full_ratios.append(alpha_full(density, share11 * density) / bare - 1)
    assert abs(full_ratios[-1] / ratio - 1) < 0.06


# Coherent slab in air, from the multiple-beam amplitude
def slab_transmission(nc, d):
    phase = nc * w * d / c
    t = 4 * nc * np.exp(1j * phase)
    t = t / ((nc + 1)**2 - (nc - 1)**2 * np.exp(2j * phase))
    return abs(t)**2


def slab_signal(p, d):
    off = slab_transmission(complex_index(p, 0.0, lattice), d)
    on = slab_transmission(complex_index(p, n11, lattice), d)
    return off - on


def fringe_averaged_signal(p, d):
    period = np.pi * c / (w * complex_index(p, 0.0, lattice).real)
    offsets = (np.arange(400) + 0.5) / 400 - 0.5
    return np.mean(slab_signal(p, d + offsets * period))


# Uncompensated slab and its best thickness
back0 = ah + lattice
trans0 = surface * np.exp(-back0 * thickness)
signal0 = signal(back0, al, thickness)
photon_rate = 1e-3 / (hbar * w) * trans0
d_best = np.log(1 + al / back0) / al
s_best = signal(back0, al, d_best)
search = minimize_scalar(lambda x: -1e4 * signal(back0, al, x * 1e-6),
                         bounds=(0.01, 50), method="bounded",
                         options={"xatol": 1e-7})
assert abs(search.x * 1e-6 / d_best - 1) < 1e-3
assert abs(s_best / (surface * al / back0 / np.e) - 1) < 0.01
film_d = np.linspace(0.05e-6, 20e-6, 8000)
film_s = slab_signal(boron, film_d)
film_peak = np.argmax(film_s)
assert 0.3 < film_s[film_peak] / s_best < 3

# Compensated slab: one percent of the holes remain
p1 = 0.01 * boron
back1 = alpha_holes(p1) + lattice
trans1 = surface * np.exp(-back1 * thickness)
signal1 = signal(back1, al, thickness)
exact1 = fringe_averaged_signal(p1, thickness)
assert abs(exact1 / signal1 - 1) < 0.10

# Largest residual hole density allowed by the detection threshold
depth = 1 - np.exp(-al * thickness)
back_max = np.log(surface * depth / threshold) / thickness
p_max = (back_max - lattice) / alpha_holes(1.0)
exact_limit = fringe_averaged_signal(p_max, thickness)
assert abs(exact_limit / threshold - 1) < 0.15

# Largest Drude absorption for any scattering time, at constant index
tau_bound = boron * e**2 / (2 * index * eps0 * c * m * w)
tau_grid = np.logspace(-3, 3, 20001) / w
drude_grid = boron * e**2 * tau_grid / (
    index * eps0 * c * m * (1 + (w * tau_grid)**2))
assert abs(drude_grid.max() / tau_bound - 1) < 1e-5


# Photoionization of a hydrogen-like ground state; x = photon / binding energy
def hydrogen_cross_section(x):
    q = np.sqrt(x - 1)
    threshold_value = 512 * np.pi**2 * C.alpha / (3 * np.exp(4))
    return (threshold_value * x**-4 * np.exp(4 - 4 * np.arctan(q) / q)
            / (1 - np.exp(-2 * np.pi / q)))


continuum = quad(hydrogen_cross_section, 1, 3, epsabs=1e-11)[0]
continuum += quad(hydrogen_cross_section, 3, np.inf, epsabs=1e-11)[0]
continuum /= 4 * np.pi**2 * C.alpha
levels = np.arange(2, 3001, dtype=float)
discrete = np.sum(np.exp(8 * np.log(2) + 5 * np.log(levels)
                         + (2 * levels - 4) * np.log(levels - 1)
                         - np.log(3) - (2 * levels + 4) * np.log(levels + 1)))
assert abs(continuum + discrete - 1) < 1e-5
radius = e**2 / (8 * np.pi * eps0 * index**2 * binding)
neutral_sigma = hydrogen_cross_section(hbar * w / binding) * radius**2 / index
mott_density = (0.26 / radius)**3

# Interband absorption estimate: spherical four-band valence model with
# heavy-to-light-hole transitions only. Silicon's split-off band, 44 meV away,
# is left out, although it also takes part at this photon energy.
g1, g = 4.3, 1.0
mh, ml = me / (g1 - 2 * g), me / (g1 + 2 * g)
jz = np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)
raising = np.diag(np.sqrt([3.0, 4.0, 3.0]), 1).astype(complex)
J = [(raising + raising.T) / 2, (raising - raising.T) / 2j, jz]
kvec = np.array([0.3, -0.5, 0.7])
kj = sum(k * j for k, j in zip(kvec, J))
k2 = kvec @ kvec
ham = 0.5 * ((g1 + 2.5 * g) * k2 * np.eye(4) - 2 * g * kj @ kj)
energy, states = np.linalg.eigh(ham)
assert np.allclose(energy[:2], 0.5 * k2 * me / mh)
assert np.allclose(energy[2:], 0.5 * k2 * me / ml)
velocity_sum = 0.0
for axis in range(3):
    vel = (g1 + 2.5 * g) * kvec[axis] * np.eye(4)
    vel = vel - g * (kj @ J[axis] + J[axis] @ kj)
    between = states[:, 2:].conj().T @ vel @ states[:, :2]
    velocity_sum += np.sum(abs(between)**2) / 3
assert abs(velocity_sum / (4 * g**2 * k2) - 1) < 1e-10

kT = C.k * temperature


def occupation(E, mu):
    return 1 / (np.exp((E - mu) / kT) + 1)


def chemical_potential(p):
    pref = ((2 * mh * kT)**1.5 + (2 * ml * kT)**1.5) / (2 * np.pi**2 * hbar**3)

    def excess(u):
        value = quad(lambda x: np.sqrt(x) / (np.exp(x - u) + 1), 0, 60)[0]
        return pref * value / p - 1
    return kT * brentq(excess, -15, 10)


def alpha_interband(p):
    mu = chemical_potential(p)
    k = np.sqrt(w * me / (2 * g * hbar))
    change = (occupation((hbar * k)**2 / (2 * mh), mu)
              - occupation((hbar * k)**2 / (2 * ml), mu))
    sigma = e**2 * g * k**3 * change / (2 * np.pi * me * w)
    return sigma / (index * eps0 * c)


# Same absorption from a sum over states with a narrow Gaussian energy window
mu0 = chemical_potential(boron)
kgrid = np.linspace(1e6, 2e9, 100001)
gap = 2 * g * (hbar * kgrid)**2 / me
spread = 1e-3 * e
window = np.exp(-0.5 * ((gap - hbar * w) / spread)**2)
window /= spread * np.sqrt(2 * np.pi)
filled = (occupation((hbar * kgrid)**2 / (2 * mh), mu0)
          - occupation((hbar * kgrid)**2 / (2 * ml), mu0))
speed2 = velocity_sum / k2 * (hbar * kgrid / me)**2
sigma_sum = np.pi * e**2 / w * np.sum(
    kgrid**2 / (2 * np.pi**2) * speed2 * filled * window) * (kgrid[1] - kgrid[0])
inter0 = alpha_interband(boron)
assert abs(sigma_sum / (index * eps0 * c) / inter0 - 1) < 0.01
inter_ratio = alpha_interband(p_max) / alpha_holes(p_max)


def limit_balance(p):
    return alpha_holes(p) + alpha_interband(p) + lattice - back_max


p_max_inter = brentq(limit_balance, 1e21, p_max)


def show(label, value, unit=""):
    print(f"{label}: {value:.4g} {unit}".rstrip())


show("Boron density", boron / 1e6, "cm^-3")
show("11B share", share11)
show("Local-mode wavenumber", wavenumber, "cm^-1")
show("Full linewidth", width, "cm^-1")
show("Refractive index", index)
show("Hole mass", mass_ratio, "electron masses")
show("Hole mobility", mobility * 1e4, "cm^2/Vs")
show("Lattice absorption", lattice / 100, "cm^-1")
show("Slab thickness", thickness * 1e6, "um")
show("Temperature", temperature, "K")
show("Detection threshold / incident", threshold)
show("Scattering time", tau * 1e15, "fs")
show("Angular frequency times scattering time", w * tau)
show("Hole/11B mass ratio", m / M)
show("Linewidth times scattering time", gamma * tau)
show("Surface reflectance", R)
show("Two-surface factor", surface)
show("Hole absorption, formula", ah / 100, "cm^-1")
show("Hole absorption, motion", ah_motion / 100, "cm^-1")
show("Line absorption, formula", al / 100, "cm^-1")
show("Line absorption, motion", al_motion / 100, "cm^-1")
show("Line/hole ratio, formula", ratio)
for dens, val in zip((1e18, 3e18, 1e19), full_ratios):
    show(f"Line/hole ratio, full index, {dens:.0e} cm^-3", val)
show("Fractional line depth in slab", depth)
show("Uncompensated background exponent", back0 * thickness)
show("Uncompensated transmission", trans0)
show("Uncompensated line signal", signal0)
show("Photons through slab from 1 mW", photon_rate, "s^-1")
show("Best uncompensated thickness", d_best * 1e6, "um")
show("Best uncompensated signal", s_best)
show("Coherent film: best thickness", film_d[film_peak] * 1e6, "um")
show("Coherent film: best signal", film_s[film_peak])
show("Residual holes at 99% compensation", p1 / 1e6, "cm^-3")
show("Compensated hole absorption", alpha_holes(p1) / 100, "cm^-1")
show("Compensated background exponent", back1 * thickness)
show("Compensated transmission", trans1)
show("Compensated signal, single pass", signal1)
show("Compensated signal, full slab", exact1)
show("Largest allowed background", back_max / 100, "cm^-1")
show("Largest residual hole density", p_max / 1e6, "cm^-3")
show("Least compensation", 100 * (1 - p_max / boron), "%")
show("Full-slab signal at this limit", exact_limit)
show("Hole absorption with full index", alpha_full(boron, 0) / 100, "cm^-1")
show("Drude maximum for any scattering time, constant index", tau_bound / 100, "cm^-1")
show("Thermal energy", kT / e * 1e3, "meV")
show("Hole chemical potential from band edge", mu0 / e * 1e3, "meV")
show("Added interband absorption", inter0 / 100, "cm^-1")
show("Interband/Drude ratio at residual limit", inter_ratio)
show("Residual limit with interband part", p_max_inter / 1e6, "cm^-3")
show("Photon energy", hbar * w / e * 1e3, "meV")
show("Acceptor binding energy", binding / e * 1e3, "meV")
show("Free-hole cross section, Drude part", ah / boron * 1e4, "cm^2")
show("Neutral-boron cross section", neutral_sigma * 1e4, "cm^2")
show("Estimated metallic transition", mott_density / 1e6, "cm^-3")
print("all good")
```

Printed output:

```
Boron density: 1e+19 cm^-3
11B share: 0.8
Local-mode wavenumber: 620 cm^-1
Full linewidth: 5 cm^-1
Refractive index: 3.42
Hole mass: 0.35 electron masses
Hole mobility: 70 cm^2/Vs
Lattice absorption: 8 cm^-1
Slab thickness: 200 um
Temperature: 300 K
Detection threshold / incident: 0.001
Scattering time: 13.93 fs
Angular frequency times scattering time: 1.627
Hole/11B mass ratio: 1.744e-05
Linewidth times scattering time: 0.01312
Surface reflectance: 0.2998
Two-surface factor: 0.4903
Hole absorption, formula: 3388 cm^-1
Hole absorption, motion: 3388 cm^-1
Line absorption, formula: 13.14 cm^-1
Line absorption, motion: 13.14 cm^-1
Line/hole ratio, formula: 0.003878
Line/hole ratio, full index, 1e+18 cm^-3: 0.003877
Line/hole ratio, full index, 3e+18 cm^-3: 0.003871
Line/hole ratio, full index, 1e+19 cm^-3: 0.003717
Fractional line depth in slab: 0.2311
Uncompensated background exponent: 67.92
Uncompensated transmission: 1.562e-30
Uncompensated line signal: 3.61e-31
Photons through slab from 1 mW: 1.268e-13 s^-1
Best uncompensated thickness: 2.939 um
Best uncompensated signal: 0.0006965
Coherent film: best thickness: 2.793 um
Coherent film: best signal: 0.0011
Residual holes at 99% compensation: 1e+17 cm^-3
Compensated hole absorption: 33.88 cm^-1
Compensated background exponent: 0.8376
Compensated transmission: 0.2122
Compensated signal, single pass: 0.04903
Compensated signal, full slab: 0.05109
Largest allowed background: 236.5 cm^-1
Largest residual hole density: 6.745e+17 cm^-3
Least compensation: 93.26 %
Full-slab signal at this limit: 0.0009612
Hole absorption with full index: 4328 cm^-1
Drude maximum for any scattering time, constant index: 3797 cm^-1
Thermal energy: 25.85 meV
Hole chemical potential from band edge: 13.61 meV
Added interband absorption: 3319 cm^-1
Interband/Drude ratio at residual limit: 0.8852
Residual limit with interband part: 3.587e+17 cm^-3
Photon energy: 76.87 meV
Acceptor binding energy: 45 meV
Free-hole cross section, Drude part: 3.388e-16 cm^2
Neutral-boron cross section: 2.842e-16 cm^2
Estimated metallic transition: 6.867e+18 cm^-3
all good
```
